# Hard-wall film and bulk density of states compared step by step

## Problem

A semiconductor film of thickness \(L\) lies between two impenetrable walls at \(z=0\) and \(z=L\). Its electrons belong to one isotropic parabolic band of effective mass \(m\) and move freely in the plane of the film. The density of states per unit area is a staircase in energy. Divided by \(L\), it has the same dimensions as the density of states per unit volume of the bulk material, so the two can be drawn on one graph.

(a) Show that the film curve touches the bulk curve at the top of every step, and state which point of the step "the top" is.

(b) Find how far apart the curves are between the contacts.

(c) Evaluate both curves for a 20 nm channel with \(m=0.067\) electron masses, a rough value for GaAs, and decide which of the idealizations the contact depends on.

The algebra uses atomic units, with \(\hbar=1\), the electron mass equal to 1 and energies in hartree. Numbers are given in nm and eV. Both spin directions are counted. Energies in the film and in the bulk are measured from the same zero, the bottom of the bulk band. Write \(G(E)\) for the film's density of states per area divided by \(L\), and \(g(E)\) for the bulk density of states per volume.

## First estimate by scaling

An electron of energy \(E\) has a wave number \(k\) with \(k^2\sim mE\). In the bulk, the number of states per volume up to this energy is of order \(k^3\). Dividing by the energy gives

\[
g\sim\frac{k^3}{k^2/m}=mk .
\]

In the film, motion across the thickness is quantized. Standing waves have wave numbers spaced by about \(\pi/L\), so about \(kL/\pi\) subbands are open. Each is a two-dimensional band with about \(k^2\) states per area, hence a density of states of order \(k^2/(k^2/m)=m\). Therefore

\[
G\sim\frac{1}{L}\,m\,kL=mk .
\]

Film and bulk scale alike. Since the number of open subbands is a whole number, it can differ from a smooth count by about one, so the expected relative difference is

\[
\frac{|g-G|}{g}\sim\frac{\pi}{kL}.
\]

This estimate leaves three things open: whether the numerical prefactors agree, which curve is higher, and whether the curves ever meet.

## Exact solution

**Subband edges.** Across the film the wave function obeys

\[
-\frac{1}{2m}\varphi''(z)=\varepsilon\varphi(z),\qquad \varphi(0)=\varphi(L)=0 .
\]

For \(\varepsilon\le 0\) the solutions are linear or hyperbolic functions, and none of them vanishes at both walls without vanishing everywhere. So \(\varepsilon=k_z^2/(2m)>0\) and \(\varphi=A\sin k_zz+B\cos k_zz\). The wall at \(z=0\) requires \(B=0\), and the wall at \(z=L\) requires \(\sin k_zL=0\). Hence

\[
k_n=\frac{n\pi}{L},\qquad E_n=\frac{\pi^2n^2}{2mL^2}=n^2E_1,\qquad n=1,2,3,\dots
\]

The value \(n=0\) gives \(\varphi=0\), which is no state. A negative \(n\) changes only the sign of \(\varphi\) and gives no new state. Both facts matter below.

**One subband.** Let the film be periodic in the plane over a large square of side \(W\). The allowed in-plane wave vectors form a square lattice with one point per area \((2\pi/W)^2\). With two spins, the number of states per film area inside a circle of radius \(K\) is

\[
\frac{2}{W^2}\,\frac{\pi K^2}{(2\pi/W)^2}=\frac{K^2}{2\pi}.
\]

In subband \(n\), the energy left for in-plane motion is \(E-E_n\), so \(K^2=2m(E-E_n)\). The number of states per area is \(m(E-E_n)/\pi\), and its derivative with respect to \(E\) is \(m/\pi\). Below \(E_n\) the subband contributes nothing. Each open subband thus adds the same constant, whatever its index.

**The staircase.** Subband \(n\) is open when \(n^2E_1\le E\), that is, when \(n\le x\) with

\[
x=\sqrt{E/E_1}.
\]

The number of open subbands is the largest whole number not exceeding \(x\), written \(\lfloor x\rfloor\). Dividing the sum of their contributions by \(L\) gives

\[
G(E)=\frac{m}{\pi L}\,\lfloor x\rfloor .
\]

At an edge this convention assigns to \(G\) the value reached just after the jump.

**The bulk.** In a periodic cube of side \(W\) there is one wave vector per volume \((2\pi/W)^3\). The number of states per volume inside a sphere of radius \(k\) is

\[
\frac{2}{W^3}\,\frac{4\pi k^3/3}{(2\pi/W)^3}=\frac{k^3}{3\pi^2}.
\]

From \(k^2=2mE\) follows \(2k\,dk=2m\,dE\), so \(dk/dE=m/k\). Therefore

\[
g(E)=\frac{k^2}{\pi^2}\,\frac{dk}{dE}=\frac{mk}{\pi^2}.
\]

**Both curves in the same variable.** Since \(2mE_1=\pi^2/L^2\),

\[
k=\sqrt{2mE_1}\,\sqrt{E/E_1}=\frac{\pi}{L}\,x ,
\qquad
g(E)=\frac{m}{\pi L}\,x .
\]

The common factor \(m/(\pi L)\) is the height of one step, and the ratio of the curves is

\[
\frac{G}{g}=\frac{\lfloor x\rfloor}{x}\le 1 .
\]

Equality requires \(x\) to be a positive whole number \(n\), which means \(E=E_n\). This answers (a). The film curve never rises above the bulk curve, and it reaches it at each subband edge, at the upper end of the vertical riser. That point is also the left end of the flat tread. To its right the bulk curve keeps rising while the film curve stays level, so the contact is made by a corner and is not a tangency.

**Between the contacts.** On the tread \(E_n\le E<E_{n+1}\), the difference is

\[
g-G=\frac{m}{\pi L}\,(x-n),\qquad n\le x<n+1 .
\]

It grows from zero to one full step height as the next edge is approached. There \(G/g\) tends to \(n/(n+1)\), and the next riser then closes the gap. As the film is made thicker at fixed energy, the gap stays below \(m/(\pi L)\) and so vanishes, while the contacts become denser. This answers (b).

**Why the contacts lie at the edges.** The bulk density of states can also be built from two-dimensional layers. At fixed \(k_z\), the in-plane motion contributes \(m/\pi\) if \(|k_z|\le k\). Bulk values of \(k_z\) have density \(1/(2\pi)\) per unit length on both sides of zero, or \(1/\pi\) if only positive values are used. Thus

\[
g=\int_0^k\frac{m}{\pi}\,\frac{dk_z}{\pi},\qquad
G=\sum_{k_n\le k}\frac{m}{\pi}\,\frac{1}{L}.
\]

The sum replaces the integral by strips of width \(\pi/L\), each counted when \(k\) reaches its right end. When \(k=k_n\), exactly \(n\) complete strips fit and the two expressions agree. Otherwise the integral contains an unfinished strip that the sum has not yet counted. The film is lower because its first strip is counted at \(k_1\), there being no state at \(k_z=0\).

**A film without walls.** The role of the walls shows up when they are replaced by a periodic condition over the same length \(L\). Then \(k_z=2\pi p/L\) with \(p=0,\pm1,\pm2,\dots\), and the number of open subbands is \(2\lfloor x/2\rfloor+1\), where \(x=kL/\pi\) as before. Just above an edge \(x=2p\), the staircase has the value \(2p+1\) in units of \(m/(\pi L)\), while the bulk has \(2p\). Just below the next edge the staircase still has \(2p+1\), and the bulk has nearly \(2p+2\). The periodic staircase therefore crosses the bulk curve in the middle of each tread, measured in \(k\). Contact from below is a property of the hard walls, not of quantization as such.

## The 20 nm channel

The first edge lies at \(E_1=0.0140\) eV. The step height is 0.01399 per eV per nm³, or \(1.399\times10^{-5}\) per eV per Å³. The other edges follow from \(n^2E_1\) and the other film values from multiples of the step. Densities in the table are per eV per nm³.

| \(n\) | \(E_n\) (eV) | film below | film above | bulk |
|---|---|---|---|---|
| 1 | 0.0140 | 0 | 0.0140 | 0.0140 |
| 2 | 0.0561 | 0.0140 | 0.0280 | 0.0280 |
| 3 | 0.1263 | 0.0280 | 0.0420 | 0.0420 |
| 4 | 0.2245 | 0.0420 | 0.0560 | 0.0560 |

The agreement of the last two columns was also tested without the formulas for \(G\) and \(g\), by counting plane waves in large periodic boxes, with the edges taken from a numerical diagonalization. The counted ratio of film to bulk just above the four edges is 0.9999, 1.0004, 1.0003 and 1.0000. Just below them it is 0, 0.5000, 0.6668 and 0.7500, as \((n-1)/n\) requires.

For a point inside a tread, take \(E=0.1\) eV. Then \(x=\sqrt{0.1/0.0140}=2.67\), and two subbands are open. The film value is \(2\times0.01399=0.0280\), and the bulk value is \(2.67\times0.01399=0.0374\). The film is lower by 0.0094, which is 0.67 of a step, or 25% of the bulk value.

## Comparison with the estimate

Scaling gave the correct common dependence \(mk\). The exact prefactors also agree, in the sense that both curves are multiples of \(m/(\pi L)\) and their ratio tends to one for large \(x\).

The estimated relative difference was \(\pi/(kL)=1/x\). The exact one is

\[
\frac{g-G}{g}=\frac{x-\lfloor x\rfloor}{x},
\]

which lies between zero and \(1/x\). For \(x>1\), the estimate is therefore the limit approached just below each edge, and it overstates the difference elsewhere. At 0.1 eV it gives \(1/2.67=37\%\), against the exact 25%. At the edges it fails completely, because the difference there is zero. Scaling can say that the count is uncertain by about one subband, but the sign and the contacts depend on where the first standing wave lies.

## What the contact depends on

**A common zero of energy.** If the bulk curve were shifted to start at \(E_1\), its value at \(E_n\) would be \(\sqrt{n^2-1}\) steps instead of \(n\). The film would then exceed it at every edge. The comparison needs the true bulk band edge as its zero.

**The shape of the band.** Let the band be isotropic but not parabolic, with \(k(E)\) increasing, and keep \(k_n=n\pi/L\). In subband \(n\), \(K^2=k^2-k_n^2\), so the density of states per area is the derivative of \(K^2/(2\pi)\), namely \(kk'/\pi\), where \(k'=dk/dE\). The bulk value is \(k^2k'/\pi^2\). With \(N=\lfloor kL/\pi\rfloor\) open subbands,

\[
\frac{G}{g}=\frac{N\,kk'/(\pi L)}{k^2k'/\pi^2}=\frac{N}{kL/\pi}.
\]

The factor \(k'\) cancels, and the contacts survive at the shifted edges. For \(E(1+\alpha E)=k^2/(2m)\), differentiation gives \(kk'=m(1+2\alpha E)\), so the contribution of each subband now grows with energy. With the rough value \(\alpha=0.6\) per eV, the fourth edge moves from 0.2245 to 0.2004 eV. Just above this shifted edge, the film value is \(1+2\times0.6\times0.2004=1.24\) times the value that the parabolic film has just above its own fourth edge. The bulk values at the two edges have the same ratio. At a fixed energy the factors for film and bulk differ in general, because the edges have moved.

**Several unlike valleys.** Consider an ellipsoidal valley with mass \(m_z\) along the film normal and principal masses \(m_x,m_y\) in the plane. The circle becomes an ellipse of area \(2\pi\sqrt{m_xm_y}\,(E-E_n)\), so each subband contributes \(\sqrt{m_xm_y}/\pi\). The bulk ellipsoid has volume \((4\pi/3)(2E)^{3/2}\sqrt{m_xm_ym_z}\). Multiplying by \(2/(2\pi)^3\) and differentiating gives

\[
g=\frac{\sqrt{m_xm_y}}{\pi^2}\sqrt{2m_zE}
=\frac{\sqrt{m_xm_y}}{\pi L}\sqrt{\frac{E}{E_1}},
\qquad E_1=\frac{\pi^2}{2m_zL^2}.
\]

Each valley therefore touches its own bulk curve. The sum over valleys need not, because the edges of different valleys do not in general coincide.

An unstrained (001) silicon film is an example. Two valleys have the long mass \(m_l\) along the normal, and four have the smaller mass \(m_t\) there. At the lowest edge, \(E=\pi^2/(2m_lL^2)\), only the pair is open, and it contributes \(2m_t/(\pi L)\) to film and bulk alike. The other four contribute nothing to the film, but to the bulk they add

\[
4\,\frac{\sqrt{m_tm_l}}{\pi L}\sqrt{\frac{m_t}{m_l}}=\frac{4m_t}{\pi L}.
\]

The film total is \(2/(2+4)=1/3\) of the bulk total. In this model, with hard walls and constant masses, the ratio does not depend on thickness. In films only a few atomic layers thick, constant masses are no longer a safe assumption. Counting states with the rough masses 0.92 and 0.19 gives 0.3335.

**Impenetrable walls.** Let the barriers have a finite height \(V\), with the same mass everywhere, and let \(k_0=\sqrt{2mV}\). Inside, the wave is \(\sin(k_zz+\theta)\). Outside, it decays at the rate \(\kappa=\sqrt{k_0^2-k_z^2}\). Matching slope and value at \(z=0\) gives \(k_z\cot\theta=\kappa\), hence \(\sin\theta=k_z/k_0\). The same condition at the other wall gives

\[
k_zL+2\arcsin\frac{k_z}{k_0}=n\pi .
\]

The solutions lie below \(n\pi/L\). The steps keep their height but begin too early, so the film curve now overshoots the bulk curve just above each edge. The bulk curve overtakes it again before the next edge. For \(k_z\ll k_0\) the arcsine is close to its argument, and the condition becomes approximately \(k_z(L+2/k_0)=n\pi\). The film then acts as a hard-wall film that is thicker by one penetration length \(1/k_0\) at each wall.

## The model beside a real channel

The example resembles a GaAs well between AlGaAs barriers. All its material parameters are rough typical values, and the corrections below are sized one at a time.

The contact depends directly on the assumption of impenetrable walls. With \(V=0.3\) eV the fourth edge falls from 0.2245 to 0.1681 eV, and the film value divided by the nominal 20 nm exceeds the bulk value by 14% at the first edge and 16% at the fourth. The penetration length is 1.38 nm. Dividing by \(20+2\times1.38=22.8\) nm instead reduces the excess to 0.1% and 1.6%. These figures assume the GaAs mass in the barrier as well. With a heavier barrier mass of 0.092, a rough value for AlGaAs, the wave decays faster in the barrier, but the slope divided by the mass must now be continuous at the wall, and this lowers the edges slightly. The same division then leaves an excess of about 2% at the first edge and 3% at the fourth, if the in-plane mass is kept at the GaAs value. If the barrier mass also acts on the in-plane motion, the steps become higher and the excess at the fourth edge is about 4%. In such a well, the thickness used in the division must therefore be stated before film and bulk are compared at this level.

Temperature does not alter the density of states in this model, but it alters what a measurement of carrier number would show. If \(f\) is the Fermi function and \(\mu\) the chemical potential, the change of carrier density with \(\mu\) is

\[
\frac{dn_e}{d\mu}=\int G(E)\left(-\frac{\partial f}{\partial E}\right)dE ,
\]

and likewise for the bulk with \(g\). The weight is symmetric about \(\mu\). At low temperature, with \(\mu\) exactly at \(E_n\), half of it samples the lower tread, and the ratio to the bulk is \((n-\tfrac12)/n\), not one. For \(\mu\) between the second and third edges, the largest ratio of averaged film to averaged bulk is 0.98 at 4 K, reached 0.0018 eV above the second edge. It is 0.85 at 77 K.

At 300 K, where the thermal energy is 0.0259 eV, the largest ratio is 0.83 and lies at the end of the interval, the third edge. This fits a simple estimate. Averaged over \(x\) along a tread, the gap \(x-n\) is half a step, so a strongly smoothed staircase should have a ratio near \(1-1/(2x)\). That rises steadily with \(x\) and equals 0.83 at \(x=3\). The value at an edge does not by itself test the estimate, since the low-temperature ratio \((n-\tfrac12)/n\) is the same there. Inside the tread it does: at \(x=2.25\) and \(2.75\) the estimate gives 0.78 and 0.82, the 300 K average gives 0.78 and 0.81, and the 77 K average gives 0.85 and 0.74. The contact at the second edge is then no longer visible as a separate feature.

Two further effects can be compared with the spacing of the edges. A mobility of 8000 cm²/Vs at 300 K corresponds to a collision broadening of about 0.002 eV, if the lifetime of a state equals the momentum relaxation time. Like the thermal average, this broadening smears each riser. If both curves are broadened in the same way, the film curve stays below the bulk curve and no longer touches it. A sheet density of \(10^{11}\) per cm² in the lowest subband, with a symmetric field and relative permittivity 13, bends the band by about 0.005 eV between centre and wall. At 300 K about a fifth of these electrons occupy higher subbands, and the bending is still close to 0.005 eV. Both energies are small beside the 0.042 eV between the first two edges, so the staircase keeps its shape. The bending is not small beside \(E_1=0.014\) eV, however, and it makes the common zero of energy depend on position. The first edge lies about 0.018 eV above the band edge at the wall and about 0.013 eV above the band edge at the centre, so the ratio of film to bulk there is about 0.88 or 1.03 according to the zero chosen, and the contact is no longer exact. The bending grows nearly in proportion to the density, and at ten times this density it is comparable with the spacing of the edges. The four hard-wall edges listed lie below a satellite valley near 0.29 eV and the barrier top at 0.3 eV. The fifth hard-wall edge, at \(25E_1=0.35\) eV, lies above both, so the one-valley hard-wall model should not be extended to it. The phase condition for 0.3 eV barriers places the fifth edge near 0.25 eV instead. The numerical output below gives the values for the first four edges.

## Computed values

```
mass: 0.067 electron masses
thickness: 20.0 nm
step height m/(pi L): 0.01399 /eV/nm^3
same step height: 1.399e-05 /eV/angstrom^3
grid-halving shift of E4: 2.2e-06 eV
n, edge (eV), film below, film above, bulk (/eV/nm^3):
 1 0.0140 0.00000 0.01399 0.01399
 2 0.0561 0.01399 0.02799 0.02799
 3 0.1263 0.02799 0.04198 0.04198
 4 0.2245 0.04198 0.05598 0.05598
n, counted film/bulk just below and just above edge:
 1 0.0000 0.9999
 2 0.5000 1.0004
 3 0.6668 1.0003
 4 0.7500 1.0000
at 0.1 eV, sqrt(E/E1): 2.670
at 0.1 eV, film: 0.02799 /eV/nm^3
at 0.1 eV, bulk: 0.03736 /eV/nm^3
silicon masses: 0.92 and 0.19 electron masses
silicon film/bulk total at lowest edge: 0.3335
barrier: 0.3 eV
penetration length per wall: 1.377 nm
n, finite-barrier edge (eV), film/bulk with L, with longer L:
 1 0.0108 1.139 1.001
 2 0.0431 1.141 1.003
 3 0.0961 1.146 1.008
 4 0.1681 1.156 1.016
nonparabolicity alpha: 0.6 /eV
n, nonparabolic edge (eV), film DOS relative to parabolic:
 1 0.0139 1.017
 2 0.0544 1.065
 3 0.1179 1.142
 4 0.2004 1.240
T (K), largest averaged film/bulk on tread 2, at mu (eV):
 4 0.982 0.0579
 77 0.850 0.0709
 300 0.833 0.1263
kT at 300 K: 0.0259 eV
mobility: 8000 cm^2/Vs
collision broadening hbar/tau: 0.0022 eV
sheet density: 1.0e+11 /cm^2
relative permittivity: 13.0
band bending, centre to wall: 0.0049 eV
satellite valley: 0.29 eV
```
